\section*{Why a negative transfer-length intercept does not show negative contact resistance}

\section*{Six transistors and a line that misses the origin on the wrong side}

Six back-gated transistors are made on one monolayer semiconductor film. They have the same contacts and differ in channel length $L$, from 0.1 to 1 µm. At one gate voltage and a small drain bias, each gives a total resistance, which is multiplied by the channel width to give $R$ in kΩ·µm. Plotted against $L$, the points lie close to a straight line with $R^2=0.9945$. Extended to $L=0$, the line meets the resistance axis at $-0.53$ kΩ·µm.

The usual reading of such a plot rests on
\begin{equation}
R(L)=2R_c+\rho L ,
\label{eq:tlm}
\end{equation}
where $R_c$ is the width-normalised resistance of one contact and $\rho$ is the sheet resistance of the channel. The intercept is then $2R_c$, and the contact resistance appears to be $-0.26$ kΩ·µm. The belief to be examined is that this is evidence of a negative contact resistance, perhaps of an unusually favourable metal.

The belief is tempting for a good reason. Equation (\ref{eq:tlm}) is correct for identical, uniform channels, and the points do follow a line. But the intercept is an extrapolation. It inherits the assumption that one value of $\rho$ serves all six devices, and a small failure of that assumption can outweigh a small $2R_c$.

\section*{What a passive contact can do}

Let $R_c$ mean the voltage between the metal and the channel at the contact edge, divided by the current per unit width. Under the metal, let $x$ run inwards from that edge to the closed end at $x=d$. The film has sheet resistance $\rho_k$ and the interface has specific resistivity $\rho_c$. With $V$ the film potential relative to the metal and $I$ the film current per unit width,
\begin{equation}
\frac{dV}{dx}=-\rho_k I,\qquad \frac{dI}{dx}=-\frac{V}{\rho_c},\qquad I(d)=0 .
\end{equation}
The first equation is Ohm's law in the film; the second says that current leaves the film through the interface. The product rule gives
\begin{equation}
\frac{d(VI)}{dx}=-\rho_k I^2-\frac{V^2}{\rho_c}.
\end{equation}
Integrating from $0$ to $d$, where $VI$ vanishes at the far end, yields
\begin{equation}
R_c I(0)^2=V(0)I(0)=\int_0^d\left(\rho_kI^2+\frac{V^2}{\rho_c}\right)dx>0 .
\end{equation}
The argument holds even if $\rho_k$ and $\rho_c$ vary with position, provided they are positive. A contact that only dissipates power has $R_c>0$.

For uniform values, differentiating the first equation gives $V''=V/L_T^2$ with $L_T=\sqrt{\rho_c/\rho_k}$. The condition $I(d)=0$ means $V'(d)=0$ and selects $V=A\cosh[(d-x)/L_T]$. Then $I=-V'/\rho_k=A\sinh[(d-x)/L_T]/(\rho_kL_T)$, and
\begin{equation}
R_c=\frac{V(0)}{I(0)}=\rho_kL_T\coth\frac{d}{L_T}=\sqrt{\rho_k\rho_c}\,\coth\frac{d}{L_T}.
\end{equation}
A long contact approaches $\sqrt{\rho_k\rho_c}$. A short one approaches $\rho_c/d$, because $\coth z\to1/z$ for small $z$. Both limits are positive.

\section*{What the fitted intercept measures}

Now let each of $n$ devices have its own sheet resistance, with the same contact term $c=2R_c$:
\begin{equation}
R_i=c+\rho_iL_i .
\end{equation}
Write $\bar L$ for the mean length and $S=\sum_i(L_i-\bar L)^2=n\,\mathrm{Var}\,L$. The unweighted least-squares slope is $\sum_i(L_i-\bar L)R_i/S$, and the line passes through the mean point. The intercept is therefore
\begin{equation}
b=\bar R-\bar L\,\frac{\sum_i(L_i-\bar L)R_i}{S}=\sum_iw_iR_i,\qquad
w_i=\frac1n-\frac{\bar L(L_i-\bar L)}{S}.
\end{equation}
Since $\sum_i(L_i-\bar L)=0$ and $\sum_i(L_i-\bar L)L_i=S$, the weights satisfy $\sum_iw_i=1$ and $\sum_iw_iL_i=\bar L-\bar L=0$. Bringing them to a common denominator and using $S=\sum_jL_j^2-n\bar L^2$,
\begin{equation}
w_i=\frac{S+n\bar L^2-n\bar LL_i}{nS}
=\frac{\sum_jL_j^2-L_i\sum_jL_j}{nS}.
\end{equation}
Devices longer than $\sum L^2/\sum L$ have negative weight. Raising the resistance of one of them lowers the intercept.

Insert $R_i$. The contact term contributes $c\sum_iw_i=c$, so
\begin{equation}
b-c=\sum_iw_iL_i\rho_i=
\frac{\left(\sum L^2\right)\left(\sum L\rho\right)-\left(\sum L\right)\left(\sum L^2\rho\right)}{nS}.
\end{equation}
Define averages weighted by length, $\langle f\rangle=\sum_iL_if_i/\sum_iL_i$. Then $\sum L^2=\langle L\rangle\sum L$, $\sum L\rho=\langle\rho\rangle\sum L$ and $\sum L^2\rho=\langle L\rho\rangle\sum L$. With $\sum L=n\bar L$ and $nS=n^2\,\mathrm{Var}\,L$,
\begin{equation}
b=c-\frac{\bar L^2}{\mathrm{Var}\,L}\,\mathrm{Cov}_L(L,\rho),\qquad
\mathrm{Cov}_L(L,\rho)=\langle L\rho\rangle-\langle L\rangle\langle\rho\rangle .
\label{eq:cov}
\end{equation}
No approximation has been made within the model. The intercept is negative when the covariance exceeds $c\,\mathrm{Var}\,L/\bar L^2$, and nothing in that condition involves the sign of a resistance.

The covariance can also be written as a sum over pairs. With $p_i=L_i/\sum L$,
\begin{equation}
\mathrm{Cov}_L(L,\rho)=\tfrac12\sum_{i,j}p_ip_j(L_i-L_j)(\rho_i-\rho_j),
\end{equation}
as multiplying out the brackets shows. If $\rho$ rises steadily with length, each pair with different lengths contributes a positive amount, and the intercept lies below $c$. If it falls steadily, the intercept lies above $c$.

\section*{Unequal thresholds are enough}

For an n-type channel at small drain bias, take $\rho=1/(C\mu u)$, where $C$ is the gate capacitance per area, $\mu$ the mobility and $u=V_G-V_T$ the overdrive. All devices are measured at the same $V_G$. If device $i$ has its threshold shifted by $\delta_i$ from a nominal value, its overdrive is $u_0-\delta_i$, and
\begin{equation}
\rho_i=\frac{\rho_0}{1-\delta_i/u_0}\simeq\rho_0\left(1+\frac{\delta_i}{u_0}\right),
\qquad \rho_0=\frac1{C\mu u_0}.
\end{equation}
The constant part drops out of the covariance. To first order in $\delta_i/u_0$,
\begin{equation}
b-c\simeq-\frac{\bar L^2}{\mathrm{Var}\,L}\,\frac{\rho_0}{u_0}\,\mathrm{Cov}_L(L,\delta).
\end{equation}
Longer devices with more positive thresholds push the intercept down.

The six transistors are such a case. They are model devices with a 30 nm SiO$_2$ gate oxide, $\mu=30$ cm$^2$/Vs, $u_0=7$ V and a true $R_c=0.50$ kΩ·µm, so $c=1.00$ kΩ·µm. The capacitance is 0.115 µF/cm$^2$ and $\rho_0=41.37$ kΩ per square. The chosen threshold shifts do not exceed 0.7 V in size:

\begin{center}
\begin{tabular}{ccccc}
$L$ (µm) & $\delta$ (V) & $\rho$ (kΩ/sq) & $R$ (kΩ·µm) & $w$\\
0.1 & $-0.3$ & 39.67 & 4.97 & $+0.4615$\\
0.2 & $-0.5$ & 38.61 & 8.72 & $+0.3846$\\
0.3 & $+0.2$ & 42.59 & 13.78 & $+0.3077$\\
0.5 & $-0.4$ & 39.13 & 20.57 & $+0.1538$\\
0.8 & $+0.3$ & 43.22 & 35.58 & $-0.0769$\\
1.0 & $+0.7$ & 45.97 & 46.97 & $-0.2308$
\end{tabular}
\end{center}

Here $\bar L=0.4833$ µm, $\mathrm{Var}\,L=0.10472$ µm$^2$ and the weighted covariance is 0.6837 µm·kΩ/sq. Equation (\ref{eq:cov}) gives
\begin{equation}
b=1.00-\frac{0.4833^2}{0.10472}\times0.6837=1.00-1.525=-0.525\ \text{kΩ·µm}.
\end{equation}
The first-order formula gives a bias of $-1.446$ instead of $-1.525$ kΩ·µm. The longest device alone contributes $-0.2308\times1.0\times(45.97-41.37)=-1.06$ kΩ·µm, about 70\% of the bias.

Reversing the sign of each threshold shift moves the intercept to 2.39 kΩ·µm. That value would pass as an ordinary contact resistance, although it is more than twice the true one. A negative intercept is thus the visible half of an error that also works upwards.

The high $R^2$ gives no protection. It compares the residuals with the whole range of $R$, here from 5 to 47 kΩ·µm, whereas the quantity sought is 1 kΩ·µm. The standard error of the intercept is 0.996 kΩ·µm. With four degrees of freedom the 95\% factor is 2.776, and the nominal interval runs from $-3.29$ to $2.24$ kΩ·µm. It includes the true value and zero. It is nominal because the usual formula assumes equal scatter at all lengths, while threshold scatter produces errors proportional to $L$.

\section*{How often scatter alone does it}

Suppose the thresholds vary independently, with standard deviation $\sigma_V$ and no trend with length. Then $\sigma_\rho\simeq\rho_0\sigma_V/u_0$. Let the contact terms also vary independently, with standard deviation $\sigma_c$. Variances of independent terms add, so
\begin{equation}
\sigma_b^2=\sum_iw_i^2\left(\sigma_c^2+L_i^2\sigma_\rho^2\right).
\end{equation}
The mean of $b$ is still $c$: a mean sheet resistance common to all devices is multiplied by $\sum_iw_iL_i=0$. The fit is right on average and can be badly wrong for one set of devices.

For $\sigma_V=0.7$ V and identical contacts, $\sigma_b=1.17$ kΩ·µm. If $b$ is treated as normally distributed, with $\Phi$ the cumulative normal distribution,
\begin{equation}
P(b<0)\simeq\Phi\left(-\frac{c}{\sigma_b}\right)=\Phi(-0.857)=19.6\%.
\end{equation}
A simulation of 100\,000 sets of six devices, with normally distributed thresholds and the full $1/u$ law, gives 19.5\%. In this model about one set in five has a negative intercept, although each contact is positive.

The qualification is the size of $c$. With the same channels and $c=4$ kΩ·µm, the simulated probability is about 0.3\%. Threshold scatter of this size would then rarely produce a negative intercept, and a systematic cause should be looked for. The normal formula gives only about 0.03\% here, so it should not be trusted far into the tail. The $1/u$ law also widens the spread slightly, but a normal formula with the simulated spread of 1.22 kΩ·µm still gives only about 0.05\%. The rest comes from the shape of the distribution, which is skewed and has heavier tails than a normal one; both matter, the skewness somewhat more. Its sign follows from the next order. With $z=\delta/u_0$ normal and of variance $\sigma^2$, $\rho/\rho_0\simeq1+z+z^2$, whose third central moment is, to leading order, $3\langle z^2(z^2-\sigma^2)\rangle=6\sigma^4>0$. High sheet resistances form the longer tail, and the longest device, which dominates $\sum_i(w_iL_i)^3$, carries them into $b$ with a negative weight.

Contact scatter matters less in this example. If $2R_c$ is spread evenly between 0.5 and 1.5 kΩ·µm, its standard deviation of 0.289 contributes 0.212 kΩ·µm to $\sigma_b$. By itself it cannot make this intercept negative. The positive weights sum to 1.308 and the negative ones to $-0.308$, so the lowest possible value is $1.308\times0.5-0.308\times1.5=0.19$ kΩ·µm.

\section*{A perfect line can also have a negative intercept}

Scatter is not required. Suppose the metal dopes the channel next to it, so that the carrier density near one edge is $n_0(1+ae^{-x/\lambda})$, with $x$ now measured into the channel. At fixed mobility the local sheet resistance is $\rho_0/(1+ae^{-x/\lambda})$. For $L\gg\lambda$ the two ends act separately, and each lowers the resistance by
\begin{equation}
\Delta=\rho_0\int_0^\infty\frac{ae^{-x/\lambda}}{1+ae^{-x/\lambda}}\,dx
=\lambda\rho_0\int_0^1\frac{a\,ds}{1+as}=\lambda\rho_0\ln(1+a),
\end{equation}
where $s=e^{-x/\lambda}$ and $dx=-\lambda\,ds/s$. This amount does not depend on $L$. The plot stays straight, with the slope of the undoped channel and
\begin{equation}
b=c-2\lambda\rho_0\ln(1+a).
\end{equation}
For $a=1.5$ and $\lambda=0.020$ µm this is $1.00-2\times0.020\times41.37\times0.916=-0.516$ kΩ·µm. Direct integration for the six lengths, with both doped tails present, gives $-0.477$ kΩ·µm and a line with $1-R^2=3.9\times10^{-6}$. The smallest total resistance is 3.71 kΩ·µm.

The small difference has two sources. First, the integral for $\Delta$ runs to infinity, so the formula also subtracts the part of each tail that would lie beyond the far edge of the channel. For both ends together this part is $2\lambda\rho_0\ln(1+ae^{-L/\lambda})$, or 0.017 kΩ·µm at $L=0.1$ µm, about a fifth of the total difference of 0.085 kΩ·µm in that device. The rest comes from overlapping tails inside the channel. If $A$ and $B$ are the two relative density increases at a point, the actual local resistance exceeds the separate-ends value by
\begin{equation}
\rho_0\left[\frac{A}{1+A}-\frac{A}{(1+B)(1+A+B)}\right]>0,
\end{equation}
because $(1+B)(1+A+B)>1+A$. Both effects raise the resistance and are greatest in the shortest channel, whose weight is positive, so the intercept rises.

This case calls for care with words. If ``contact resistance'' is defined as the excess over a uniform channel extending to the metal edge, that excess really is negative. It is a difference between two positive resistances, and it describes the channel near the contact. It does not contradict the power argument.

An error in length has the same form. If each channel is shorter than drawn by $\Delta L$, then $R=c+\rho_0(L-\Delta L)$ and $b=c-\rho_0\Delta L$. The intercept vanishes at $\Delta L=1.00/41.37=0.0242$ µm, or 24 nm, and is negative beyond that.

\section*{Separating the causes}

Threshold differences can be removed by comparing devices at equal overdrive $v$. Then $R_i=c+L_i/(C\mu v)$, with one slope for all, provided $\mu$ and $c$ are common. The thresholds must be found without letting the contacts distort them. With drain bias $V_D$ and $\theta=cC\mu$, the current per width and its gate derivative are
\begin{equation}
I=\frac{V_DC\mu u}{L+\theta u},\qquad
g_m=V_DC\mu\,\frac{(L+\theta u)-\theta u}{(L+\theta u)^2}=\frac{V_DC\mu L}{(L+\theta u)^2}.
\end{equation}
Hence $I/\sqrt{g_m}=u\sqrt{V_DC\mu/L}$. This combination, the Y function, is linear in gate voltage and vanishes at the true threshold when $\mu$ and $c$ are constant. Applied to computed transfer curves of the six devices, it restores the intercept to 1.000 kΩ·µm. Those curves have constant $\mu$ and $c$ by construction. In real back-gated devices the gate also acts on the film under the contacts and the mobility varies with density; the Y function then returns shifted thresholds, and the intercept can remain wrong by a sizeable fraction of $c$.

A tangent to the current curve is less safe. Drawn at overdrive $u_1$, it meets the gate axis at
\begin{equation}
V_G-\frac{I}{g_m}=V_T+u_1-\frac{u_1(L+\theta u_1)}{L}=V_T-\frac{\theta u_1^2}{L}.
\end{equation}
The error is largest for short channels: $-0.42$ V at 0.1 µm for $u_1=3.5$ V. A device set to apparent overdrive $v$ has true overdrive $v-\theta u_1^2/L$. Expanding to first order and using $\theta/(C\mu)=c$,
\begin{equation}
R\simeq c+\frac{L}{C\mu v}\left(1+\frac{\theta u_1^2}{Lv}\right)
=c\left(1+\frac{u_1^2}{v^2}\right)+\frac{L}{C\mu v}.
\end{equation}
For $v=7$ V this predicts 1.25 kΩ·µm; the computed curves give 1.26. Random threshold errors remain costly too: 0.1 V per device leaves an intercept uncertainty of 0.17 kΩ·µm.

If thresholds are unavailable and the scatter is mainly in $\rho$, one can fit $R_i/L_i=\rho_i+c/L_i$ against $1/L_i$. The scatter is then the same at each point, and $c$ is the slope, with
\begin{equation}
\sigma_c^{\rm fit}=\frac{\sigma_\rho}{\sqrt{\sum_i(1/L_i-\overline{1/L})^2}}=0.545\ \text{kΩ·µm}.
\end{equation}
This is less than half the earlier spread, and the simulated probability of a negative result falls from 19.5\% to 3.2\%. For the six devices the fit gives 0.52 kΩ·µm, which is positive but still half the true value. A trend of $\rho$ with length biases this fit as well, and neither method recovers $c$ when there is doping by the contacts or a length error. Dopant charge that does not scale with the gate also shifts the Y-function thresholds of short devices, which can make the intercept positive without making it correct.

\section*{How far the example resembles real devices}

The parameters lie in the rough range of monolayer MoS$_2$ transistors, where mobilities of tens of cm$^2$/Vs are ordinary and $R_c=0.5$ kΩ·µm represents a good contact. The threshold spread and the doping profile are chosen, and they differ from process to process. The constant mobility is the assumption that matters most among those sized here. If mobility grows as the square root of carrier density, the raw intercept moves from $-0.53$ to $-1.32$ kΩ·µm. Letting $R_c$ follow the gate as $\sqrt{\rho}$ gives $-0.56$, and a drain bias of 0.1 V gives $-0.55$ kΩ·µm. The gate capacitance is 0.5\% of the quantum capacitance, so the linear charge law is adequate at this overdrive if charge traps are neglected. The oxide field needed to hold the mobile charge, 2.3 MV/cm with trapped and fixed charge left out, is well below a rough breakdown field of 10 MV/cm, and at a drain bias of 0.1 V the estimated temperature drop across the oxide is 0.4 K in the shortest device, with the thermal resistance of the interfaces left out.

There is also a positive floor. Even ideal contacts to a ballistic channel have a resistance set by the finite number of conducting modes. For this carrier density at 300 K, with an assumed effective mass of 0.5 electron masses and two valleys, it is 0.093 kΩ·µm for the pair. An intercept of $-0.53$ kΩ·µm therefore calls for an examination of thresholds, channel lengths and doping near the contacts, and for an error interval beside the number. The numerical output gives the remaining values.

\section*{Computed values}
\begin{verbatim}
oxide thickness 30 nm, permittivity 3.9
gate capacitance 0.1151 uF/cm2
mobility 30 cm2/Vs, nominal overdrive 7.0 V
carrier density 5.029e+12 1/cm2
nominal sheet resistance 41.37 kOhm/sq
true Rc 0.50, true 2Rc 1.00 kOhm um
specific contact resistivity 6.04 Ohm um2
transfer length 12.1 nm, contact 500 nm
Rc from ladder 0.5000, coth law 0.5000 kOhm um
L (um), VT (V), rho (kOhm/sq), R (kOhm um), weight w
  0.1  -0.3  39.67  4.967  +0.4615
  0.2  -0.5  38.61  8.722  +0.3846
  0.3  +0.2  42.59  13.776  +0.3077
  0.5  -0.4  39.13  20.567  +0.1538
  0.8  +0.3  43.22  35.578  -0.0769
  1.0  +0.7  45.97  46.967  -0.2308
mean L 0.4833 um, variance of L 0.10472 um2
length-weighted Cov(L,rho) 0.6837 um kOhm/sq
raw fit: slope 46.11 kOhm/sq, R^2 0.9945
raw intercept -0.525, half of it -0.263 kOhm um
standard error 0.996 kOhm um
95% interval -3.29 to 2.24 kOhm um
bias exact -1.525, first order -1.446 kOhm um
intercept, VT shifts reversed 2.390 kOhm um
intercept, R/L against 1/L 0.515 kOhm um
intercept, equal overdrive (Y function) 1.000 kOhm um
tangent at overdrive 3.5 V: VT error -0.423 V at 0.1 um
intercept, tangent thresholds 1.262 kOhm um
random VT spread 0.7 V: intercept sd 1.167 kOhm um (law)
  Monte Carlo sd 1.221, mean 1.000 kOhm um
  P(negative) 19.5 %, normal law 19.6 %
  P(negative) if 2Rc = 4 kOhm um: 0.28 %
  1/L fit: sd 0.545 kOhm um, P(negative) 3.2 %
intercept sd left by 0.1 V error in VT 0.167 kOhm um
intercept sd from 2Rc spread 0.289: 0.212 kOhm um
contact doping a = 1.5, decay length 20 nm:
  intercept -0.477, law -0.516 kOhm um
  smallest R 3.706 kOhm um, 1-R^2 3.9e-06
length shortfall that cancels 2Rc 24.2 nm
neglected effects, raw intercept in kOhm um:
  mobility as sqrt(density) -1.322
  contacts follow gate -0.562
  drain bias 0.1 V -0.548
quantum capacitance 24.9 uF/cm2, C/Cq 0.0046
Fermi level minus band edge -13.5 meV at 300 K
ballistic floor of 2Rc 0.0926 kOhm um
mean free path 2.24 nm
oxide field 2.33 MV/cm, tunnel exponent 99
heating across oxide, shortest device 0.43 K
\end{verbatim}
